# Optical onset, quasiparticle gap and the silicon–silica conduction offset: test program

```python
"""Result under test: replacing an oxide's quasiparticle gap by its lowest
exciton energy lowers the inferred conduction offset by the exciton binding.

Offset rule: conduction offset = oxide gap - silicon gap - valence offset.
Ring model: each cell has a valence orbital v and a conduction orbital c;
t_c, t_v are hoppings, mix couples the bands, U repels electrons in v and c
of one cell. Spin is omitted. An external level, weakly coupled to the ring,
locates a band edge where its ground-state occupation passes one half.
The coupling of 0.01 eV shifts the edges found this way by up to about
1e-4 eV, so a deficit of that size is not a physical residual.
Energies are in eV and lengths in angstrom unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

CELLS = 4
RING_GAP = 9.0


def many_body_matrix(one_body, electrons, repulsion):
    """Fermion Hamiltonian in the sector with a fixed electron number."""
    orbitals = len(one_body)
    states = [s for s in range(1 << orbitals)
              if bin(s).count("1") == electrons]
    position = {s: i for i, s in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    entries = [(int(p), int(q)) for p, q in np.argwhere(one_body != 0)]
    for column, state in enumerate(states):
        for p, q in entries:
            if not (state >> q) & 1:
                continue
            removed = state ^ (1 << q)
            if (removed >> p) & 1:
                continue
            swaps = bin(state & ((1 << q) - 1)).count("1")
            swaps += bin(removed & ((1 << p) - 1)).count("1")
            row = position[removed | (1 << p)]
            matrix[row, column] += (-1) ** swaps * one_body[p, q]
        pairs = sum(((state >> (2 * j)) & 1) * ((state >> (2 * j + 1)) & 1)
                    for j in range(CELLS))
        matrix[column, column] += repulsion * pairs
    return matrix, np.array(states)


def ring_one_body(t_c, t_v, mix, repulsion):
    h = np.zeros((2 * CELLS, 2 * CELLS))
    c_level = RING_GAP + 2 * t_c + 2 * abs(t_v) - repulsion
    for j in range(CELLS):
        k = (j + 1) % CELLS
        v, c, v_next, c_next = 2 * j, 2 * j + 1, 2 * k, 2 * k + 1
        h[c, c] = c_level
        h[c, c_next] = h[c_next, c] = -t_c
        h[v, v_next] = h[v_next, v] = t_v
        h[c, v_next] = h[v_next, c] = mix
        h[c_next, v] = h[v, c_next] = -mix
    return h


def external_level_edge(h, electrons, repulsion, low, high):
    size = len(h)
    extended = np.zeros((size + 1, size + 1))
    extended[:size, :size] = h
    extended[size, :2] = extended[:2, size] = 0.01
    base, states = many_body_matrix(extended, electrons, repulsion)
    occupied = ((states >> size) & 1).astype(float)

    def imbalance(level):
        vector = np.linalg.eigh(base + np.diag(level * occupied))[1][:, 0]
        return vector**2 @ occupied - 0.5
    return brentq(imbalance, low, high, xtol=1e-9)


def study_ring(t_c, t_v, mix, repulsion):
    h = ring_one_body(t_c, t_v, mix, repulsion)
    neutral = many_body_matrix(h, CELLS, repulsion)[0]
    energies, vectors = np.linalg.eigh(neutral)
    dipole = np.zeros_like(h)
    for j in range(CELLS):
        dipole[2 * j, 2 * j + 1] = dipole[2 * j + 1, 2 * j] = 1.0
    dipole_matrix = many_body_matrix(dipole, CELLS, 0.0)[0]
    strength = (vectors.T @ dipole_matrix @ vectors[:, 0])**2
    bright = np.where(strength[1:] > 1e-6)[0][0] + 1
    onset = energies[bright] - energies[0]
    charged = [np.linalg.eigvalsh(many_body_matrix(h, n, repulsion)[0])[0]
               for n in (CELLS - 1, CELLS + 1)]
    total_energy_gap = sum(charged) - 2 * energies[0]
    conduction = external_level_edge(h, CELLS + 1, repulsion, 5.0, 13.0)
    valence = external_level_edge(h, CELLS, repulsion, -4.0, 4.0)
    return conduction, valence, onset, total_energy_gap


def pair_exciton(t_c, t_v, repulsion):
    """Direct gap and bound-pair energy from the contact-pair equation."""
    k = 2 * np.pi * np.arange(CELLS) / CELLS
    pair_band = (RING_GAP + 2 * t_c + 2 * abs(t_v)
                 - 2 * (t_c + t_v) * np.cos(k))
    edge = pair_band.min()
    energy = brentq(lambda e: repulsion * np.mean(1 / (pair_band - e)) - 1,
                    edge - repulsion - 1, edge - 1e-9)
    return edge, energy


# Direct gap: external-level edges against the independent pair equation.
ring_U, ring_tc, ring_tv, ring_mix = 3.0, 1.0, 0.2, 0.3
ec, ev, ring_onset, _ = study_ring(ring_tc, ring_tv, 0.0, ring_U)
direct_edge, pair_energy = pair_exciton(ring_tc, ring_tv, ring_U)
ring_binding = direct_edge - pair_energy
ring_deficit = ec - ev - ring_onset
assert abs(ring_deficit - ring_binding) < 5e-4

# Mixed bands: charge-transfer edges against total-energy differences.
ec_m, ev_m, onset_m, gap_m = study_ring(ring_tc, ring_tv, ring_mix, ring_U)
mixed_deficit = ec_m - ev_m - onset_m
mixed_binding = gap_m - onset_m
assert abs(mixed_deficit - mixed_binding) < 5e-4
assert mixed_binding > 0.5

# Without electron-hole attraction the deficit must vanish.
ec_0, ev_0, onset_0, _ = study_ring(ring_tc, ring_tv, ring_mix, 0.0)
free_deficit = ec_0 - ev_0 - onset_0
assert abs(free_deficit) < 5e-4

# Indirect gap: the bright exciton's binding is measured from the higher
# direct gap. A dark exciton lies lower.
ec_i, ev_i, onset_i, _ = study_ring(ring_tc, -ring_tv, 0.0, ring_U)
direct_i, pair_i = pair_exciton(ring_tc, -ring_tv, ring_U)
indirect_deficit = ec_i - ev_i - onset_i
indirect_binding = direct_i - pair_i
indirect_excess = direct_i - RING_GAP
assert abs(indirect_deficit - indirect_binding + indirect_excess) < 5e-4
assert abs(indirect_deficit - indirect_binding) > 0.1

# Physical constants in eV and angstrom.
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e20
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
rydberg = coulomb**2 / (4 * kinetic)
bohr = 2 * kinetic / coulomb

# Rough parameters in the regime of silicon and silica.
oxide_gap, silicon_gap, valence_offset = 9.0, 1.12, 4.5
electron_mass, hole_mass = 0.5, 5.0
eps_optical, eps_static, eps_silicon = 2.25, 3.9, 11.7
cell_spacing, core_radius = 3.1, 1.0
reduced_mass = electron_mass * hole_mass / (electron_mass + hole_mass)
binding = rydberg * reduced_mass / eps_optical**2
binding_static = rydberg * reduced_mass / eps_static**2
exciton_radius = bohr * eps_optical / reduced_mass


def radial_binding(softening):
    step = 0.02
    r = step * np.arange(1, 2001)
    scale = kinetic / reduced_mass / step**2
    potential = -coulomb / eps_optical / np.sqrt(r**2 + softening**2)
    return -eigh_tridiagonal(2 * scale + potential,
                             -scale * np.ones(len(r) - 1),
                             select="i", select_range=(0, 0))[0][0]


numeric_binding = radial_binding(0.0)
soft_binding = radial_binding(core_radius)
assert abs(numeric_binding / binding - 1) < 1e-3
onset = oxide_gap - binding
true_offset = oxide_gap - silicon_gap - valence_offset
inferred_offset = onset - silicon_gap - valence_offset

# Tunnelling through the tilted oxide barrier.
field_mv_cm, thickness_nm, breakdown_mv_cm = 8.0, 10.0, 10.0
field = field_mv_cm * 0.01
oxide_kinetic = kinetic / electron_mass
image = (coulomb * (eps_silicon - eps_optical)
         / (eps_silicon + eps_optical) / (4 * eps_optical))


def tunnelling_exponent(barrier, image_strength=0.0, band_gap=np.inf):
    width = barrier / field
    count = 100000
    x = (np.arange(count) + 0.5) * width / count
    depth = np.maximum(barrier - field * x - image_strength / x, 0)
    decay = np.sqrt(depth * (1 - depth / band_gap) / oxide_kinetic)
    return 2 * decay.sum() * width / count


def triangular_exponent(barrier):
    return 4 * barrier**1.5 / (3 * np.sqrt(oxide_kinetic) * field)


s_true = triangular_exponent(true_offset)
s_low = triangular_exponent(inferred_offset)
for barrier, exponent in ((true_offset, s_true), (inferred_offset, s_low)):
    assert abs(tunnelling_exponent(barrier) / exponent - 1) < 1e-5
exit_nm = true_offset / field / 10
assert exit_nm < thickness_nm and field_mv_cm < breakdown_mv_cm
decades = (s_true - s_low) / np.log(10)

# Sizes of effects outside the simple alignment and barrier model.
image_lowering = 2 * np.sqrt(image * field)
silicon_field = field * eps_static / eps_silicon
silicon_normal_mass = 0.92
subband = 2.33811 * (kinetic / silicon_normal_mass)**(1/3)
subband *= silicon_field**(2/3)
s_image = tunnelling_exponent(true_offset, image)
s_two_band = tunnelling_exponent(true_offset, 0.0, oxide_gap)
s_true_all = tunnelling_exponent(true_offset - subband, image, oxide_gap)
s_low_all = tunnelling_exponent(inferred_offset - subband, image, oxide_gap)
decades_all = (s_true_all - s_low_all) / np.log(10)
temperature = 300.0
thermal_energy = const.k * temperature / const.e


def thermal_factor(barrier):
    angle = 2 * np.pi * thermal_energy * np.sqrt(barrier / oxide_kinetic)
    angle /= field
    assert angle < np.pi
    return angle / np.sin(angle)


tail_width = 0.06
tail_shift = tail_width * np.log(1000)
silicon_reduced_mass = 0.15
silicon_binding = rydberg * silicon_reduced_mass / eps_silicon**2
interface_distance = 10.0
level_shift = image / interface_distance


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print(f"Ring: {CELLS} cells; U={ring_U}, t_c={ring_tc}, t_v={ring_tv} eV")
show("Ring conduction edge from external level", ec, "eV", 4)
show("Ring valence edge from external level", ev, "eV", 4)
show("Ring bright absorption onset", ring_onset, "eV", 4)
show("Ring offset deficit", ring_deficit, "eV", 4)
show("Ring binding from pair equation", ring_binding, "eV", 4)
show("Band mixing in second ring", ring_mix, "eV")
show("Mixed-ring offset deficit", mixed_deficit, "eV", 4)
show("Mixed-ring binding from total energies", mixed_binding, "eV", 4)
show("Deficit without attraction, magnitude", abs(free_deficit), "eV", 4)
show("Indirect-ring deficit", indirect_deficit, "eV", 4)
show("Indirect-ring binding from direct gap", indirect_binding, "eV", 4)
show("Indirect-ring direct minus fundamental gap", indirect_excess, "eV", 4)
print(f"Rough gaps, oxide and silicon: {oxide_gap}, {silicon_gap} eV")
show("Rough valence offset", valence_offset, "eV")
print(f"Electron, hole masses: {electron_mass}, {hole_mass} m_e")
show("Reduced exciton mass", reduced_mass, "m_e", 4)
print(f"Oxide permittivity, optical/static: {eps_optical}, {eps_static}")
show("Hydrogenic exciton binding", binding, "eV")
show("Binding from radial diagonalization", numeric_binding, "eV")
show("Exciton radius", exciton_radius / 10, "nm")
show("Rough cell spacing", cell_spacing / 10, "nm")
show("Binding with static screening", binding_static, "eV")
show("Softened-core radius", core_radius / 10, "nm")
show("Binding with softened core", soft_binding, "eV")
show("Model exciton onset", onset, "eV")
show("True conduction offset", true_offset, "eV")
show("Inferred conduction offset", inferred_offset, "eV")
show("Offset deficit", true_offset - inferred_offset, "eV")
show("Photoemission threshold from Si valence edge",
     true_offset + silicon_gap, "eV")
show("Threshold wrongly inferred from exciton",
     inferred_offset + silicon_gap, "eV")
print(f"Field, rough breakdown: {field_mv_cm}, {breakdown_mv_cm} MV/cm")
print(f"Oxide thickness, tunnel exit: {thickness_nm}, {exit_nm:.2f} nm")
show("Tunnelling exponent, true barrier", s_true, digits=2)
show("Tunnelling exponent, inferred barrier", s_low, digits=2)
show("Transmission overstated by powers of ten", decades, digits=2)
show("Image-force barrier lowering", image_lowering, "eV")
show("Silicon subband energy, unscreened well", subband, "eV")
show("True-barrier exponent with image force", s_image, digits=2)
show("True-barrier exponent, equal-mass two-band oxide", s_two_band, digits=2)
show("Powers of ten with all three corrections", decades_all, digits=2)
show("Temperature", temperature, "K", 0)
show("Thermal current factor, true barrier", thermal_factor(true_offset))
show("Thermal current factor, inferred barrier",
     thermal_factor(inferred_offset))
show("Rough absorption-tail width", tail_width, "eV")
show("Tail shift over three decades", tail_shift, "eV")
show("Silicon exciton binding estimate", silicon_binding, "eV", 4)
show("Distance from interface for image shift",
     interface_distance / 10, "nm")
show("Image shift of each oxide band edge", level_shift, "eV")
print("tests ok")
```

It prints:

```
Ring: 4 cells; U=3.0, t_c=1.0, t_v=0.2 eV
Ring conduction edge from external level: 9.4000 eV
Ring valence edge from external level: 0.3999 eV
Ring bright absorption onset: 7.4918 eV
Ring offset deficit: 1.5083 eV
Ring binding from pair equation: 1.5082 eV
Band mixing in second ring: 0.300 eV
Mixed-ring offset deficit: 1.4879 eV
Mixed-ring binding from total energies: 1.4877 eV
Deficit without attraction, magnitude: 0.0002 eV
Indirect-ring deficit: 1.0204 eV
Indirect-ring binding from direct gap: 1.8202 eV
Indirect-ring direct minus fundamental gap: 0.8000 eV
Rough gaps, oxide and silicon: 9.0, 1.12 eV
Rough valence offset: 4.500 eV
Electron, hole masses: 0.5, 5.0 m_e
Reduced exciton mass: 0.4545 m_e
Oxide permittivity, optical/static: 2.25, 3.9
Hydrogenic exciton binding: 1.222 eV
Binding from radial diagonalization: 1.222 eV
Exciton radius: 0.262 nm
Rough cell spacing: 0.310 nm
Binding with static screening: 0.407 eV
Softened-core radius: 0.100 nm
Binding with softened core: 0.942 eV
Model exciton onset: 7.778 eV
True conduction offset: 3.380 eV
Inferred conduction offset: 2.158 eV
Offset deficit: 1.222 eV
Photoemission threshold from Si valence edge: 4.500 eV
Threshold wrongly inferred from exciton: 3.278 eV
Field, rough breakdown: 8.0, 10.0 MV/cm
Oxide thickness, tunnel exit: 10.0, 4.22 nm
Tunnelling exponent, true barrier: 37.52
Tunnelling exponent, inferred barrier: 19.15
Transmission overstated by powers of ten: 7.98
Image-force barrier lowering: 0.589 eV
Silicon subband energy, unscreened well: 0.335 eV
True-barrier exponent with image force: 35.67
True-barrier exponent, equal-mass two-band oxide: 32.96
Powers of ten with all three corrections: 6.59
Temperature: 300 K
Thermal current factor, true barrier: 1.385
Thermal current factor, inferred barrier: 1.225
Rough absorption-tail width: 0.060 eV
Tail shift over three decades: 0.414 eV
Silicon exciton binding estimate: 0.0149 eV
Distance from interface for image shift: 1.000 nm
Image shift of each oxide band edge: 0.108 eV
tests ok
```
